**Backward Riccati integration for barrier reflection and transmission**

The program integrates \(y=\psi'/(m\psi)=u+iw\) from the outgoing contact, where \(y=iv_R\), to the incident contact, where \(r=(iv_L-y)/(iv_L+y)\) and \(T=4v_Lw/[u^2+(w+v_L)^2]\). Here \(m\) is the effective mass, \(v_L\) and \(v_R\) are the contact velocities, and \(\ln w\) is carried in place of \(w\) so that a very small \(T\) keeps its digits. For rectangular barriers it asserts agreement of the complex \(r\) and of \(\ln T\) with a high-precision solution of the four matching equations, and of the closed formula with the same solution. One case has \(T\approx10^{-377}\), where \(1-|r|^2\) returns zero in double precision. Further assertions cover the contraction of the absolute error of \(y\) in backward integration through a barrier (the relative error of \(w\), and so of \(T\), need not shrink), the runaway of forward integration, the linear approach of a graded junction to an abrupt one, and the peak of \(w\) in an allowed region left of a barrier. For a parabolic depletion barrier with rough n-GaN parameters, the integration is asserted to agree with the confluent hypergeometric solution, and the output gives \(T=9.62\times10^{-6}\) at the Fermi level. The last part recomputes \(T\) with one change at a time. Of the changes tried, a one-sigma change in the number of dopants, counted in a cube whose side is the depletion width, has the largest effect. The two mass corrections keep the Fermi energy and the barrier shape fixed, and the image-force factor depends on how the potential is cut off near the metal. The barrier height and the permittivity, which are rough inputs, are not varied.

## Numerical check

```python
"""Barrier reflection from a backward Riccati integration.

Result under test (Hartree atomic units): y = psi'/(m psi) = u + i w obeys
    y' = 2 (V - E) - m y^2,   y = i v_out at the outgoing (right) contact,
and at the incident (left) contact, with velocity v_in,
    r = (i v_in - y)/(i v_in + y),  T = 4 v_in w/(u^2 + (w + v_in)^2).
The pair (u, ln w) is integrated, so that a tiny T keeps its digits.
V: potential energy, E: energy, m: effective mass, r: reflection amplitude,
T: transmission probability. Inputs in eV and nm are converted on entry.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import value
from scipy.integrate import solve_ivp, quad

EV = 1.0 / value("Hartree energy in eV")      # one eV in hartree
NM = 1e-9 / value("Bohr radius")              # one nm in bohr
KT = value("Boltzmann constant in eV/K") * 300.0 * EV


def const(c):
    return lambda x: c


def slopes(E, V, m):
    def f(x, s):
        u, lnw = s
        w2 = math.exp(min(2.0 * lnw, 600.0))
        return [2.0 * (V(x) - E) - m(x) * (u * u - w2), -2.0 * m(x) * u]
    return f


def carry(segments, E, u, lnw, rtol=1e-10):
    """Carry (u, ln w) through segments (x_start, x_end, V, m)."""
    for a, b, V, m in segments:
        s = solve_ivp(slopes(E, V, m), (a, b), [u, lnw], method="DOP853",
                      rtol=rtol, atol=0.01 * rtol)
        assert s.success
        u, lnw = float(s.y[0, -1]), float(s.y[1, -1])
    return u, lnw


def scatter(u, lnw, v_in):
    w = math.exp(lnw)
    y = complex(u, w)
    r = (1j * v_in - y) / (1j * v_in + y)
    lnT = math.log(4 * v_in) + lnw - math.log(u * u + (w + v_in) ** 2)
    return r, lnT


def matching(E, V0, mb, d, v_in, v_out):
    """Solve the four continuity equations of a rectangular barrier."""
    with mp.workdps(900):
        kap = mp.sqrt(mp.mpc(2 * mp.mpf(mb) * (mp.mpf(V0) - mp.mpf(E))))
        s, g = kap / mb, mp.exp(kap * d)
        M = mp.matrix([[1, -1, -1, 0], [-1j * v_in, -s, s, 0],
                       [0, g, 1 / g, -1], [0, s * g, -s / g, -1j * v_out]])
        c = mp.lu_solve(M, mp.matrix([-1, -1j * v_in, 0, 0]))
        T = mp.mpf(v_out) / v_in * abs(c[3]) ** 2
        return complex(c[0]), float(mp.log(T))


def rectangular_lnT(E, V0, mb, d, v_in, v_out):
    """Closed formula for the rectangular barrier."""
    with mp.workdps(60):
        kap = mp.sqrt(mp.mpc(2 * mp.mpf(mb) * (mp.mpf(V0) - mp.mpf(E))))
        s = kap / mb
        den = ((v_in + v_out) ** 2 * mp.cosh(kap * d) ** 2
               + (s - v_in * v_out / s) ** 2 * mp.sinh(kap * d) ** 2)
        return float(mp.log(4 * mp.mpf(v_in) * v_out / mp.re(den)))


# ---------- rectangular barrier ----------
m_s = 0.20                       # semiconductor and barrier mass
V0, V_left = 1.0 * EV, -5.0 * EV  # barrier top, left band bottom (mass 1)
print("RECTANGULAR BARRIER")
print(f"height {V0/EV:.2f} eV, left band bottom {V_left/EV:.2f} eV")
print(f"mass: left 1.00, barrier and right {m_s:.2f} (electron masses)")


def rectangular_case(E, d):
    v_in, v_out = math.sqrt(2 * (E - V_left)), math.sqrt(2 * E / m_s)
    u, lnw = carry([(d, 0.0, const(V0), const(m_s))], E, 0.0,
                   math.log(v_out))
    r, lnT = scatter(u, lnw, v_in)
    r_m, lnT_m = matching(E, V0, m_s, d, v_in, v_out)
    lnT_f = rectangular_lnT(E, V0, m_s, d, v_in, v_out)
    return r, lnT, r_m, lnT_m, lnT_f


d3 = 3.0 * NM
print(f"width {d3/NM:.1f} nm: E (eV), |r|^2, T Riccati, T formula")
worst = 0.0
for e in (0.1, 0.5, 0.9, 1.5):
    r, lnT, r_m, lnT_m, lnT_f = rectangular_case(e * EV, d3)
    assert abs(r - r_m) < 1e-7
    assert abs(lnT - lnT_m) < 1e-6 and abs(lnT_f - lnT_m) < 1e-10
    worst = max(worst, abs(lnT - lnT_f))
    print(f"  {e:.1f}  {abs(r)**2:.8f}  {math.exp(lnT):.6e}"
          f"  {math.exp(lnT_f):.6e}")
print(f"largest relative error of T: {worst:.1e}")

# Opaque case: ln w reaches about -900, so a relative step tolerance of
# 1e-10 over some hundred steps allows an error of 1e-5 to 1e-4 in ln T.
d_thick, E_t = 200.0 * NM, 0.1 * EV
r, lnT, r_m, lnT_m, lnT_f = rectangular_case(E_t, d_thick)
assert abs(lnT - lnT_m) < 1e-4 and abs(lnT_f - lnT_m) < 1e-9
assert abs(1 - abs(r) ** 2) < 1e-13
print(f"width {d_thick/NM:.0f} nm, E = {E_t/EV:.1f} eV:")
print(f"  log10 T Riccati {lnT/math.log(10):.5f}")
print(f"  log10 T formula {lnT_f/math.log(10):.5f}")
print(f"  1-|r|^2 in double precision {1-abs(r)**2:.1e}")

# Error contraction: |dy(0)/dy(d)| must equal w(0)/w(d).
E_h, d_c = 0.5 * EV, 1.0 * NM
v_o = math.sqrt(2 * E_h / m_s)
wall = [(d_c, 0.0, const(V0), const(m_s))]
ends = []
for f in (1.001, 0.999, 1.0):
    u, lnw = carry(wall, E_h, 0.0, math.log(f * v_o), 1e-11)
    ends.append(complex(u, math.exp(lnw)))
gain = abs(ends[0] - ends[1]) / (0.002 * v_o)
assert abs(gain / (ends[2].imag / v_o) - 1) < 1e-5
print(f"error factor, {d_c/NM:.0f} nm, E = {E_h/EV:.1f} eV: {gain:.5f}")
print(f"  w(0)/w(d): {ends[2].imag/v_o:.5f}")

# Forward integration leaves the wanted solution and ends at +kappa/m.
d_f = 12.0 * NM
u0, l0 = carry([(d_f, 0.0, const(V0), const(m_s))], E_h, 0.0, math.log(v_o))
s_b = math.sqrt(2 * (V0 - E_h) / m_s)
assert abs(u0 + s_b) < 1e-7
u_f, l_f = carry([(0.0, d_f, const(V0), const(m_s))], E_h,
                 u0 * (1 - 1e-6), l0)
assert abs(u_f - s_b) < 1e-6
print(f"{d_f/NM:.0f} nm, E = {E_h/EV:.1f} eV, kappa/m = {s_b:.5f} a.u.:")
print(f"  backward u(0) = {u0:.5f} a.u.")
print(f"  forward from 1e-6 error: u(d) = {u_f:.5f} a.u. (true 0)")

# A graded junction tends to the abrupt one: y is continuous.
gap = []
for width in (0.02, 0.01):
    Vg = lambda x, q=width: V_left + (V0 - V_left) * x / q
    mg = lambda x, q=width: 1.0 + (m_s - 1.0) * x / q
    u, lnw = carry([(d_c + width, width, const(V0), const(m_s)),
                    (width, 0.0, Vg, mg)], E_h, 0.0, math.log(v_o), 1e-11)
    gap.append(abs(complex(u, math.exp(lnw)) - ends[2]))
assert 1.9 < gap[0] / gap[1] < 2.1
print(f"graded junction, shift ratio on halving: {gap[0]/gap[1]:.3f}")

# Swing of w in an allowed region to the left of a barrier.
d_w = 1.2 * NM
u, lnw = carry([(d_w, 0.0, const(V0), const(m_s))], E_h, 0.0, math.log(v_o))
well = solve_ivp(slopes(E_h, const(0.0), const(m_s)), (0.0, -40.0), [u, lnw],
                 method="DOP853", rtol=1e-10, atol=1e-12, dense_output=True)
w_max = math.exp(well.sol(np.linspace(0.0, -40.0, 40001))[1].max())
r_abs = math.sqrt(1 - math.exp(rectangular_lnT(E_h, V0, m_s, d_w, v_o, v_o)))
w_law = v_o * (1 + r_abs) / (1 - r_abs)
assert abs(w_max / w_law - 1) < 2e-3
print(f"peak w/v left of a {d_w/NM:.1f} nm barrier: {w_max/v_o:.2f}"
      f" (law {w_law/v_o:.2f})")

# ---------- metal on n-GaN, rough typical parameters ----------
phi, eps, eps_opt, E_gap = 0.9 * EV, 9.5, 5.4, 3.4 * EV
N_cm, depth, F_break = 2e19, 5.0 * EV, 3.3
N = N_cm * 1e-21 / NM ** 3                       # donors per bohr^3
xi = (3 * math.pi ** 2 * N) ** (2 / 3) / (2 * m_s)  # bulk Fermi energy
Vb = phi + xi
curv = 4 * math.pi * N / eps
W = math.sqrt(2 * Vb / curv)
V_metal = xi - depth


def parabola(x, width=W):
    return Vb * (1 - x / width) ** 2


def ln_trans(E, V=parabola, m=None, length=W, v_in=None, v_out=None,
             rtol=1e-10):
    m = m or const(m_s)
    v_in = v_in or math.sqrt(2 * (E - V_metal))
    v_out = v_out or math.sqrt(2 * E / m_s)
    u, lnw = carry([(length, 0.0, V, m)], E, 0.0, math.log(v_out), rtol)
    return scatter(u, lnw, v_in)[1]


def parabola_exact(E):
    """Flux ratio from the confluent hypergeometric solutions."""
    with mp.workdps(40):
        om = mp.sqrt(2 * mp.mpf(Vb) / m_s) / W
        b, q = mp.sqrt(m_s * om), E / om
        v_in, v_out = mp.sqrt(2 * (E - V_metal)), mp.sqrt(2 * E / m_s)

        def psi(s):
            z = b * s
            even = mp.hyp1f1(0.25 - q / 2, 0.5, z * z)
            odd = z * mp.hyp1f1(0.75 - q / 2, 1.5, z * z)
            return mp.exp(-z * z / 2) * (even - 1j * m_s * v_out / b * odd)
        flow = -mp.diff(psi, W) / m_s
        amp = (psi(mp.mpf(W)) + flow / (1j * v_in)) / 2
        return float(mp.log(v_out / (v_in * abs(amp) ** 2)))


base = ln_trans(xi)
exact = parabola_exact(xi)
assert abs(base - exact) < 1e-6
assert abs(ln_trans(0.5 * EV) - parabola_exact(0.5 * EV)) < 1e-6
x_turn = W * (1 - math.sqrt(xi / Vb))
wkb = -2 * quad(lambda x: math.sqrt(max(2 * m_s * (parabola(x) - xi), 0)),
                0, x_turn)[0]
print("METAL ON n-GaN (rough typical inputs)")
print(f"barrier {phi/EV:.2f} eV, gap {E_gap/EV:.1f} eV, mass {m_s:.2f}")
print(f"permittivity static {eps}, optical {eps_opt}")
print(f"doping {N_cm:.1e} cm^-3, metal band depth {depth/EV:.1f} eV")
print(f"bulk Fermi energy {xi/EV:.4f} eV, band bending {Vb/EV:.4f} eV")
print(f"depletion width {W/NM:.3f} nm, turning point {x_turn/NM:.3f} nm")
print(f"T at Fermi level, Riccati: {math.exp(base):.5e}")
print(f"T at Fermi level, exact parabola: {math.exp(exact):.5e}")
print(f"|r|^2 = 1 - T: {1-math.exp(base):.9f}")
print(f"semiclassical exp(-2 int kappa): {math.exp(wkb):.3e}")
shift = math.exp(ln_trans(xi, rtol=1e-6) - base) - 1
assert abs(shift) < 1e-3
print(f"relative shift of T, tolerance 1e-6 to 1e-10: {abs(shift):.1e}")

# ---------- sizes of neglected effects ----------
print("NEGLECTED EFFECTS: factor on T")


def factor(label, lnT):
    print(f"  {label}: {math.exp(lnT - base):.3f}")


def image(x):
    return max(parabola(x) - 1 / (4 * eps_opt * max(x, 1e-9)), V_metal)


top = max(image(x) for x in np.linspace(0.01, W, 20000))
factor("image force", ln_trans(xi, V=image))
print(f"    barrier top above Fermi level then {(top-xi)/EV:.3f} eV")
factor("two-band mass", ln_trans(
    xi, m=lambda x: m_s * (1 + (xi - parabola(x)) / E_gap),
    v_out=math.sqrt(2 * xi / (m_s * (1 + xi / E_gap)))))


def field(x, s):
    left = max(1 - s[0] / xi, 0.0)
    G = s[0] - 0.4 * xi * (1 - left ** 2.5)
    return [-math.sqrt(2 * curv * max(G, 0.0))]


tf = solve_ivp(field, (0.0, 2.5 * W), [Vb], method="DOP853", rtol=1e-10,
               atol=1e-13, dense_output=True)
V_tf = lambda x: float(tf.sol(x)[0])
for x in (0.3 * W, 1.2 * W):       # Poisson equation with leftover electrons
    h = 0.02 * W
    bend = (V_tf(x + h) - 2 * V_tf(x) + V_tf(x - h)) / h ** 2
    charge = curv * (1 - max(1 - V_tf(x) / xi, 0.0) ** 1.5)
    assert abs(bend / charge - 1) < 1e-2
factor("electrons in depletion edge", ln_trans(xi, V=V_tf, length=2.5 * W))

count = N * W ** 3
for sign in (1, -1):
    W_n = W / math.sqrt(1 + sign / math.sqrt(count))
    factor(f"dopant number {'+' if sign > 0 else '-'}1 sigma",
           ln_trans(xi, V=lambda x: parabola(x, W_n), length=W_n))
print(f"    mean dopant number in a cube of side W: {count:.2f}")
factor("mass 10% heavier", ln_trans(
    xi, m=const(1.1 * m_s), v_out=math.sqrt(2 * xi / (1.1 * m_s))))
side = xi / 2                      # energy of motion along the interface
factor("off-normal, half of Fermi energy sideways", ln_trans(
    xi, V=lambda x: parabola(x) + side,
    v_in=math.sqrt(2 * (depth - side * m_s)),
    v_out=math.sqrt(2 * (xi - side) / m_s)))
factor("metal band depth 10 eV", ln_trans(xi, v_in=math.sqrt(20 * EV)))

node, weight = np.polynomial.legendre.leggauss(60)
E_top = xi + 20 * KT
energies = 0.5 * E_top * (node + 1)
thermal = 0.5 * E_top * weight / (4 * KT * np.cosh(
    (energies - xi) / (2 * KT)) ** 2)
fermi = lambda E: 1 / (1 + math.exp((E - xi) / KT))
assert abs(thermal.sum() - (fermi(0.0) - fermi(E_top))) < 1e-5
mean_T = sum(g * math.exp(ln_trans(float(E), rtol=1e-8))
             for g, E in zip(thermal, energies))
factor("thermal average at 300 K", math.log(mean_T))
E00 = math.sqrt(curv / m_s) / 2
print(f"tunnelling energy E00 {E00/EV*1e3:.1f} meV,"
      f" kT {KT/EV*1e3:.1f} meV")
print(f"interface field {2*Vb/EV/(W/NM)*10:.2f} MV/cm"
      f" (rough breakdown {F_break} MV/cm)")
print(f"band bending / gap: {Vb/E_gap:.3f}")
print("OK")
```

Running it gives:

```
RECTANGULAR BARRIER
height 1.00 eV, left band bottom -5.00 eV
mass: left 1.00, barrier and right 0.20 (electron masses)
width 3.0 nm: E (eV), |r|^2, T Riccati, T formula
  0.1  0.99999481  5.194316e-06  5.194316e-06
  0.5  0.99977740  2.226035e-04  2.226035e-04
  0.9  0.98317553  1.682447e-02  1.682447e-02
  1.5  0.21966947  7.803305e-01  7.803305e-01
largest relative error of T: 6.3e-12
width 200 nm, E = 0.1 eV:
  log10 T Riccati -377.20942
  log10 T formula -377.20942
  1-|r|^2 in double precision 0.0e+00
error factor, 1 nm, E = 0.5 eV: 0.07819
  w(0)/w(d): 0.07819
12 nm, E = 0.5 eV, kappa/m = 0.42866 a.u.:
  backward u(0) = -0.42866 a.u.
  forward from 1e-6 error: u(d) = 0.42866 a.u. (true 0)
graded junction, shift ratio on halving: 1.995
peak w/v left of a 1.2 nm barrier: 48.82 (law 48.82)
METAL ON n-GaN (rough typical inputs)
barrier 0.90 eV, gap 3.4 eV, mass 0.20
permittivity static 9.5, optical 5.4
doping 2.0e+19 cm^-3, metal band depth 5.0 eV
bulk Fermi energy 0.1343 eV, band bending 1.0343 eV
depletion width 7.369 nm, turning point 4.713 nm
T at Fermi level, Riccati: 9.62316e-06
T at Fermi level, exact parabola: 9.62316e-06
|r|^2 = 1 - T: 0.999990377
semiclassical exp(-2 int kappa): 4.683e-06
relative shift of T, tolerance 1e-6 to 1e-10: 9.9e-08
NEGLECTED EFFECTS: factor on T
  image force: 3.901
    barrier top above Fermi level then 0.631 eV
  two-band mass: 2.499
  electrons in depletion edge: 0.486
  dopant number +1 sigma: 5.749
  dopant number -1 sigma: 0.049
    mean dopant number in a cube of side W: 8.00
  mass 10% heavier: 0.543
  off-normal, half of Fermi energy sideways: 0.149
  metal band depth 10 eV: 0.915
  thermal average at 300 K: 2.132
tunnelling energy E00 60.2 meV, kT 25.9 meV
interface field 2.81 MV/cm (rough breakdown 3.3 MV/cm)
band bending / gap: 0.304
OK
```
